# Competition Length for Epitaxial Regrowth and Random Nucleation in Amorphous Layers: verification in Python

```python
"""
Competition between planar epitaxial regrowth and random crystallization.

Result under test: with front speed v, nucleation rate I per volume and time,
and random grains growing at speed u = g*v, the competition length is
L = (v/I)**(1/4).  The epitaxial fraction at height z in a deep layer is
exp(-C*(z/L)**4), where
  g >= 1: C = pi/12*(2g^3 + 3g^2 - 1)                 (exact, pi/3 at g = 1)
  g <  1: C lies between pi/3*g^3 and pi/12*g^2*(1+g)^2  (bounds).
Tests use units v = I = L = 1.  Nucleation histories are drawn at random and
compared with these formulas; a two-dimensional growth simulation with real
blocking checks the geometric argument behind them.
"""
import heapq
from math import gcd, hypot
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

rng = np.random.default_rng(12345)
pi = np.pi


def c_arrival(g):
    """Coefficient for grains reaching a point before the front does."""
    if g <= 1:
        return pi / 3 * g**3
    return pi / 12 * (2 * g**3 + 3 * g**2 - 1)


def c_line(g):
    """Coefficient for grains blocking the vertical line below a point."""
    if g <= 1:
        return pi / 12 * g**2 * (1 + g)**2
    return c_arrival(g)


def film_exponent(z, d):
    """Mean number of competing nuclei in a film of thickness d, g = 1."""
    return pi / 3 * z**4 - pi / 6 * max(2 * z - d, 0.0)**3 * d


def mean_thickness(c):
    return gamma(1.25) * c**-0.25


def sample_survival(g, z, top=np.inf, wait=0.0, trials=60000):
    """Fractions of random histories with no early arrival, no blocked line."""
    half = g * z
    height = min(top, z + half)
    count = rng.poisson((2 * half)**2 * height * z * trials)
    trial = rng.integers(0, trials, count)
    x = rng.uniform(-half, half, count)
    y = rng.uniform(-half, half, count)
    h = rng.uniform(0, height, count)
    birth = rng.uniform(0, z, count)
    valid = (h > birth) & (birth > wait)
    trial, h, birth = trial[valid], h[valid], birth[valid]
    rho2 = (x**2 + y**2)[valid]
    arrived = np.sqrt(rho2 + (h - z)**2) <= g * (z - birth)
    blocked = arrived.copy()
    for tip in np.linspace(0, z, 60):
        blocked |= np.sqrt(rho2 + (h - tip)**2) <= g * (tip - birth)
    free_point = 1 - np.unique(trial[arrived]).size / trials
    free_line = 1 - np.unique(trial[blocked]).size / trials
    return free_point, free_line


# Sampling error is about 0.002, so 0.01 is a five-sigma tolerance.
sampled = {}
for g, z in ((0.3, 2.0), (0.5, 1.3), (1.0, 0.9), (2.0, 0.6)):
    point, line = sample_survival(g, z)
    sampled[g] = (z, point, line)
    assert abs(point - np.exp(-c_arrival(g) * z**4)) < 0.01
    assert abs(line - np.exp(-c_line(g) * z**4)) < 0.01

for z, d in ((0.9, 0.9), (0.8, 1.0)):
    point, _ = sample_survival(1.0, z, top=d)
    assert abs(point - np.exp(-film_exponent(z, d))) < 0.01

point, _ = sample_survival(1.0, 1.1, wait=0.2)
assert abs(point - np.exp(-pi / 3 * 0.9**4)) < 0.01

for c in (c_arrival(0.5), c_line(0.5), c_arrival(1.0), c_arrival(10.0)):
    area = quad(lambda s: np.exp(-c * s**4), 0, 6)[0]
    assert abs(area / mean_thickness(c) - 1) < 1e-6
delayed = quad(lambda s: np.exp(-pi / 3 * max(s - 0.2, 0)**4), 0, 5,
               points=[0.2])[0]
assert abs(delayed - 0.2 - mean_thickness(pi / 3)) < 1e-6

# Surface nuclei at rate J = I*d/2 must match bulk nuclei at a film surface.
d_test = 0.8
sx, sy = rng.uniform(-d_test, d_test, (2, 400000))
st = rng.uniform(0, d_test, 400000)
reach = np.mean(np.hypot(sx, sy) <= d_test - st) * 4 * d_test**3
assert abs(reach * d_test / 2 / film_exponent(d_test, d_test) - 1) < 0.02

# Two-dimensional growth with blocking: each cell joins its first arrival.
ROWS, COLS = 100, 200
JUMPS = [(a, b, hypot(a, b)) for a in range(-4, 5) for b in range(-4, 5)
         if gcd(abs(a), abs(b)) == 1]


def grow(nuclei, g):
    """Return a mask of cells taken by the epitaxial front (speed one)."""
    owner = [[-1] * COLS for _ in range(ROWS)]
    best = [[np.inf] * COLS for _ in range(ROWS)]
    heap = [(0.0, 0, 0, x) for x in range(COLS)]
    heap += [(t, k + 1, z, x) for k, (t, z, x) in enumerate(nuclei)]
    heapq.heapify(heap)
    while heap:
        t, who, z, x = heapq.heappop(heap)
        if owner[z][x] >= 0:
            continue
        owner[z][x] = who
        speed = 1.0 if who == 0 else g
        for dz, dx, length in JUMPS:
            nz = z + dz
            if 0 <= nz < ROWS:
                nx = (x + dx) % COLS
                arrival = t + length / speed
                if owner[nz][nx] < 0 and arrival < best[nz][nx]:
                    best[nz][nx] = arrival
                    heapq.heappush(heap, (arrival, who, nz, nx))
    return np.array(owner) == 0


zz, xx = np.mgrid[0:ROWS, 0:COLS]
growth = {}
for g, number in ((0.3, 14), (1.0, 6), (2.0, 4)):
    rows = []
    for _ in range(2):
        nuclei = []
        while len(nuclei) < number:
            t, z = rng.uniform(0, ROWS), int(rng.integers(1, ROWS))
            if z > t:
                nuclei.append((t, z, int(rng.integers(0, COLS))))
        arrived = np.zeros((ROWS, COLS), bool)
        for t, z, x in nuclei:
            dx = np.abs(xx - x)
            dx = np.minimum(dx, COLS - dx)
            arrived |= np.hypot(zz - z, dx) <= g * (zz - t)
        blocked = np.logical_or.accumulate(arrived, axis=0)
        epitaxial = grow(nuclei, g)
        # Grid distances are up to about one percent long: 0.03 tolerance.
        assert np.mean(epitaxial & arrived) < 0.03
        assert np.mean(~epitaxial & ~blocked) < 0.03
        if g >= 1:
            assert np.mean(arrived != blocked) < 0.001
        rows.append((np.mean(~blocked), np.mean(epitaxial),
                     np.mean(~arrived)))
    growth[g] = np.mean(rows, axis=0)
assert growth[0.3][1] - growth[0.3][0] > 0.005   # fronts pass round grains

# Worked example: rough SiC growth regime, chosen nucleation parameters.
k_ev = const.k / const.e
T0, T_hot = 1100.0, 1200.0
v0, E_v = 0.3, 3.4                  # nm/s, eV
I0_cm, E_I = 1e10, 5.0              # 1/(cm^3 s), eV
I0 = I0_cm * 1e-21                  # 1/(nm^3 s)


def speed_at(T):
    return v0 * np.exp(-E_v / k_ev * (1 / T - 1 / T0))


def nucleation_at(T):
    return I0 * np.exp(-E_I / k_ev * (1 / T - 1 / T0))


def length_at(T):
    return (speed_at(T) / nucleation_at(T))**0.25


L = length_at(T0)
slope = (np.log(length_at(T0 + 0.1)) - np.log(length_at(T0 - 0.1))) / 0.2
assert abs(slope / (-(E_I - E_v) / (4 * k_ev * T0**2)) - 1) < 1e-4
h1 = mean_thickness(pi / 3) * L

print("INPUTS")
print(f"temperature {T0:.0f} K; front speed {v0:.2f} nm/s")
print(f"nucleation rate {I0_cm:.1e} cm^-3 s^-1 = {I0:.1e} nm^-3 s^-1")
print(f"activation energies: growth {E_v:.1f} eV, nucleation {E_I:.1f} eV")
print("MAIN RESULTS, g = 1")
print(f"competition length L = {L:.1f} nm = {L/1000:.3f} um")
print(f"time to cross L = {L/v0:.0f} s")
print(f"mean epitaxial thickness / L = {h1/L:.4f}")
print(f"mean epitaxial thickness = {h1:.1f} nm")
print(f"epitaxial fraction at z = L, deep layer = {np.exp(-pi/3):.3f}")
half_d = (6 * np.log(2) / pi)**0.25 * L
print(f"film thickness for half epitaxial surface = {half_d:.1f} nm")
print("FILMS, g = 1")
for d in (200.0, 400.0, 600.0):
    r = d / L
    surface = np.exp(-film_exponent(r, r))
    volume = quad(lambda s: np.exp(-film_exponent(s, r)), 0, r,
                  points=[r / 2])[0] / r
    print(f"d = {d:.0f} nm: d/L {r:.3f}, epitaxial surface {surface:.4f}, "
          f"volume {volume:.4f}")
d = 200.0
per_area = I0 * d**2 / (2 * v0)
with_overlap = I0 / v0 * L**2 * quad(
    lambda s: (d / L - s) * np.exp(-pi / 3 * s**4), 0, d / L)[0]
assert abs(with_overlap / per_area - 1) < 0.02
print(f"200 nm film: regrowth time {d/v0:.0f} s")
print(f"200 nm film: stray nuclei {per_area*1e14:.2e} cm^-2")
print(f"200 nm film: typical nucleus spacing {per_area**-0.5:.0f} nm")
print("OTHER GRAIN SPEEDS, deep layer")
low, high = (mean_thickness(c(0.5)) * L for c in (c_line, c_arrival))
print(f"g = 0.5: mean thickness between {low:.1f} and {high:.1f} nm")
v_slow = v0 / 10
L_slow = (v_slow / I0)**0.25
h_slow = mean_thickness(c_arrival(10.0)) * L_slow
print(f"slow face, v = {v_slow:.2f} nm/s, g = 10: L = {L_slow:.1f} nm")
print(f"slow face: C = {c_arrival(10.0):.1f}, mean thickness {h_slow:.1f} nm")
print("HOTTER ANNEAL")
print(f"{T_hot:.0f} K: v = {speed_at(T_hot):.2f} nm/s, "
      f"I = {nucleation_at(T_hot)*1e21:.2e} cm^-3 s^-1")
print(f"{T_hot:.0f} K: L = {length_at(T_hot):.1f} nm")
print("SIZE OF NEGLECTED EFFECTS")
tau = 200.0
print(f"incubation {tau:.0f} s: mean thickness rises by {v0*tau:.0f} nm")
radius = 1.0
a = radius / L
h_r = L * quad(lambda s: np.exp(-pi / 3 * ((s + a)**4 - a**4)), 0, 5)[0]
print(f"critical radius {radius:.0f} nm: mean thickness changes "
      f"{h_r-h1:.2f} nm")
print(f"surface nucleation equal to bulk, 200 nm film: "
      f"{I0*d/2*1e14:.1e} cm^-2 s^-1")
ramp = 10.0
ramp_growth = quad(speed_at, 600, T0)[0] / ramp
print(f"heating ramp {ramp:.0f} K/s: growth before anneal "
      f"{ramp_growth:.2f} nm")
latent, emissivity = 5e9, 0.8       # J/m^3 (generous round value), none
heat_flux = latent * v0 * 1e-9
rise = heat_flux / (8 * emissivity * const.sigma * T0**3)
print(f"latent heat {latent/1e9:.0f} kJ/cm^3, emissivity {emissivity}: "
      f"wafer warms {rise:.1e} K")
print(f"temperature error +10 K: L changes "
      f"{100*(length_at(T0+10)/L-1):.1f} %")
print(f"nucleation rate ten times larger: L = {L/10**0.25:.1f} nm")
print("TESTS: sampled / formula fractions (point free, line free)")
for g, (z, point, line) in sampled.items():
    print(f"g = {g}, z/L = {z}: {point:.3f}/{np.exp(-c_arrival(g)*z**4):.3f}"
          f", {line:.3f}/{np.exp(-c_line(g)*z**4):.3f}")
print("2D growth: lower bound, simulated epitaxy, upper bound")
for g, (lower, actual, upper) in growth.items():
    print(f"g = {g}: {lower:.3f}, {actual:.3f}, {upper:.3f}")
print("checks complete")
```

Output:

```
INPUTS
temperature 1100 K; front speed 0.30 nm/s
nucleation rate 1.0e+10 cm^-3 s^-1 = 1.0e-11 nm^-3 s^-1
activation energies: growth 3.4 eV, nucleation 5.0 eV
MAIN RESULTS, g = 1
competition length L = 416.2 nm = 0.416 um
time to cross L = 1387 s
mean epitaxial thickness / L = 0.8960
mean epitaxial thickness = 372.9 nm
epitaxial fraction at z = L, deep layer = 0.351
film thickness for half epitaxial surface = 446.4 nm
FILMS, g = 1
d = 200 nm: d/L 0.481, epitaxial surface 0.9725, volume 0.9924
d = 400 nm: d/L 0.961, epitaxial surface 0.6397, volume 0.8926
d = 600 nm: d/L 1.442, epitaxial surface 0.1041, volume 0.6532
200 nm film: regrowth time 667 s
200 nm film: stray nuclei 6.67e+07 cm^-2
200 nm film: typical nucleus spacing 1225 nm
OTHER GRAIN SPEEDS, deep layer
g = 0.5: mean thickness between 608.9 and 627.1 nm
slow face, v = 0.03 nm/s, g = 10: L = 234.0 nm
slow face: C = 601.9, mean thickness 42.8 nm
HOTTER ANNEAL
1200 K: v = 5.96 nm/s, I = 8.11e+11 cm^-3 s^-1
1200 K: L = 292.8 nm
SIZE OF NEGLECTED EFFECTS
incubation 200 s: mean thickness rises by 60 nm
critical radius 1 nm: mean thickness changes -1.00 nm
surface nucleation equal to bulk, 200 nm film: 1.0e+05 cm^-2 s^-1
heating ramp 10 K/s: growth before anneal 0.87 nm
latent heat 5 kJ/cm^3, emissivity 0.8: wafer warms 3.1e-03 K
temperature error +10 K: L changes -3.7 %
nucleation rate ten times larger: L = 234.0 nm
TESTS: sampled / formula fractions (point free, line free)
g = 0.3, z/L = 2.0: 0.634/0.636, 0.527/0.529
g = 0.5, z/L = 1.3: 0.686/0.688, 0.655/0.657
g = 1.0, z/L = 0.9: 0.501/0.503, 0.501/0.503
g = 2.0, z/L = 0.6: 0.402/0.400, 0.402/0.400
2D growth: lower bound, simulated epitaxy, upper bound
g = 0.3: 0.723, 0.782, 0.788
g = 1.0: 0.444, 0.445, 0.444
g = 2.0: 0.418, 0.419, 0.418
checks complete
```
